# The Short-Wavelength Surface-Wave Resonance Used by Plasma Absorption Probes: test program

```python
# Surface wave between a cold collisionless plasma and a dielectric eps_d.
# Result under test: for short waves its frequency tends to
#     omega_0 = omega_p / sqrt(1 + eps_d).
# Symbols: k wavenumber along the surface, omega_p plasma frequency, c speed
# of light, nu collision rate, a and b antenna and tube radii, s sheath width.
# Tests use omega_p = 1 (and c = 1); the example uses SI constants.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ive, kve

eps_d = 3.8
w0 = 1 / np.sqrt(1 + eps_d)


def retarded_frequency(k):
    """Lower root of the full electromagnetic dispersion relation."""
    K = k**2
    B = eps_d + (1 + eps_d) * K
    return np.sqrt(2 * K / (B + np.sqrt(B**2 - 4 * eps_d * K)))


def maxwell_surface_modes(k, cells_d=130, cells_p=70):
    """Eigenfrequencies of Maxwell + electron current on a staggered grid.
    Returns all modes below the dielectric light line and below omega_p."""
    h = 0.08 / k
    n = cells_d + cells_p
    D = np.zeros((n, n - 1))              # derivative of Ex, zero at both ends
    for i in range(n - 1):
        D[i, i] = 1 / h
        D[i + 1, i] = -1 / h
    eps_cell = np.where(np.arange(n) < cells_d, eps_d, 1.0)
    wp2_cell = np.where(np.arange(n) < cells_d, 0.0, 1.0)
    eps_node = (eps_cell[1:] + eps_cell[:-1]) / 2
    wp2_node = (wp2_cell[1:] + wp2_cell[:-1]) / 2
    sizes = [n, n - 1, n, n - 1, n]       # H, Ex, Ez, jx, jz
    o = np.concatenate([[0], np.cumsum(sizes)])
    H, X, Z, JX, JZ = [slice(o[i], o[i + 1]) for i in range(5)]
    S = np.zeros((o[-1], o[-1]), complex)
    S[H, X], S[X, H] = -D, D.T
    S[H, Z] = S[Z, H] = 1j * k * np.eye(n)
    S[X, JX], S[JX, X] = -np.diag(np.sqrt(wp2_node)), np.diag(np.sqrt(wp2_node))
    S[Z, JZ], S[JZ, Z] = -np.diag(np.sqrt(wp2_cell)), np.diag(np.sqrt(wp2_cell))
    mass = np.ones(o[-1])
    mass[X], mass[Z] = eps_node, eps_cell
    S = S / np.sqrt(np.outer(mass, mass))
    w = np.linalg.eigvalsh(1j * S)
    top = 0.99 * min(k / np.sqrt(eps_d), 1.0)
    return w[(w > 0.05) & (w < top)]


def energy_modes(k, layers, start=0.0, cylinder=False):
    """Electrostatic modes from the energy form, by linear finite elements.
    layers: list of (thickness, background eps, is_plasma, elements)."""
    h = np.concatenate([np.full(m, t / m) for t, e, p, m in layers])
    eps = np.concatenate([np.full(m, e) for t, e, p, m in layers])
    plasma = np.concatenate([np.full(m, float(p)) for t, e, p, m in layers])
    edge = start + np.concatenate([[0], np.cumsum(h)])
    weight = (edge[1:] + edge[:-1]) / 2 if cylinder else np.ones(len(h))
    n = len(h) + 1
    total, electron = np.zeros((n, n)), np.zeros((n, n))
    for i in range(n - 1):
        element = weight[i] * (np.array([[1, -1], [-1, 1]]) / h[i]
                               + k**2 * h[i] / 6 * np.array([[2, 1], [1, 2]]))
        total[i:i + 2, i:i + 2] += eps[i] * element
        electron[i:i + 2, i:i + 2] += plasma[i] * element
    lam = eigh(electron[1:-1, 1:-1], total[1:-1, 1:-1], eigvals_only=True)
    return np.sqrt(lam[(lam > 1e-6) & (lam < 1 - 1e-6)])


def single(modes):
    assert len(modes) == 1, modes
    return modes[0]


def tube_factor(k, a, b):
    """G for a metal rod of radius a in a tube of outer radius b."""
    x, y = k * a, k * b
    t = np.exp(-2 * (y - x))
    top = ive(1, y) * kve(0, x) + t * kve(1, y) * ive(0, x)
    bottom = ive(0, y) * kve(0, x) - t * kve(0, y) * ive(0, x)
    return top / bottom * kve(0, y) / kve(1, y)


def tube_frequency(k, a, b):
    return 1 / np.sqrt(1 + eps_d * tube_factor(k, a, b))


def sheath_frequency(k, s):
    t = np.tanh(k * s)
    return 1 / np.sqrt(1 + (eps_d + t) / (1 + eps_d * t))


def tube_sheath_frequency(k, a, b, s):
    layers = [(b - a, eps_d, 0, 200)]
    if s > 0:
        layers.append((s, 1.0, 0, 30))
    layers.append((12 / k, 1.0, 1, 300))
    return single(energy_modes(k, layers, a, True))


def pressure_frequency(k, beta):
    def f(w):
        q = np.sqrt(k**2 + (1 - w**2) / beta**2)
        return w**2 - w0**2 * (1 + eps_d * k / q)
    return brentq(f, w0, 0.95)


# Full Maxwell eigenproblem against the dispersion relation: one mode only
maxwell_rows = []
for k in (1.0, 2.0):
    w_grid = single(maxwell_surface_modes(k))
    assert abs(w_grid / retarded_frequency(k) - 1) < 3e-3   # grid error (kh)^2
    maxwell_rows.append((k, w_grid, retarded_frequency(k)))

# Rise towards the limit, and order of the remainder after the first correction
ks = np.linspace(0.05, 50, 2000)
assert np.all(np.diff(retarded_frequency(ks)) > 0)
assert np.all(retarded_frequency(ks) < w0)


def remainder(k):
    first = w0 * (1 - eps_d**2 / (2 * (1 + eps_d)**2 * k**2))
    return retarded_frequency(k) - first


assert abs(remainder(10.0) / remainder(20.0) - 16) < 1.0

# Electrostatic limit: one mode, at omega_0, whatever k
for k in (1.0, 3.0):
    w_fe = single(energy_modes(k, [(12, eps_d, 0, 300), (12, 1.0, 1, 200)]))
    assert abs(w_fe / w0 - 1) < 1e-3
    if k == 1.0:
        w_fe_plane = w_fe

# Heat absorbed from a driven surface charge, integrated from the fields
nu_test, k_test = 0.05, 1.3


def heat(w):
    eps_p = 1 - 1 / (w * (w + 1j * nu_test))
    match = np.array([[1, -1], [eps_p * k_test, eps_d * k_test]])
    A = np.linalg.solve(match, np.array([0, 1.0]))[0]
    field2 = quad(lambda z: abs(1j * k_test * A * np.exp(-k_test * z))**2
                  + abs(k_test * A * np.exp(-k_test * z))**2, 0, 20 / k_test)[0]
    return 0.5 * w * eps_p.imag * field2


peak = minimize_scalar(lambda w: -heat(w), bounds=(0.3, 0.6), method="bounded",
                       options={"xatol": 1e-9}).x
half = heat(peak) / 2
width = (brentq(lambda w: heat(w) - half, peak, 0.8)
         - brentq(lambda w: heat(w) - half, 0.2, peak))
assert abs(peak - w0) < 1e-5
assert abs(width / nu_test - 1) < 1e-4
shape = heat(0.6) / heat(0.4)
law = [1 / ((w - w0**2 / w)**2 + nu_test**2) for w in (0.6, 0.4)]
assert abs(shape / (law[0] / law[1]) - 1) < 1e-8

# Tube geometry: Bessel formula against finite elements, and its expansion
for k in (0.2, 0.6, 3.0):
    assert abs(tube_sheath_frequency(k, 1, 3, 0) / tube_frequency(k, 1, 3) - 1) < 1e-3
for x in (50.0, 100.0):
    assert 0.4 < (tube_factor(x, 0.3, 1.0) - (1 - 1 / x)) * x**2 < 0.6

# Electron-free gap: formula against finite elements, and both limits
for s in (0.05, 0.3, 4.0):
    w_fe = single(energy_modes(1.0, [(12, eps_d, 0, 300), (s, 1.0, 0, 100),
                                     (12, 1.0, 1, 300)]))
    assert abs(w_fe / sheath_frequency(1.0, s) - 1) < 1e-3
assert abs(sheath_frequency(1.0, 1e-5) / w0 - 1) < 1e-4
assert abs(sheath_frequency(1.0, 12.0) * np.sqrt(2) - 1) < 1e-6


# Electron pressure: formula against the determinant of boundary conditions
def pressure_determinant(w, k, beta):
    q = np.sqrt(k**2 + (1 - w**2) / beta**2)
    return np.linalg.det(np.array([
        [1, 1, -1],                                   # potential continuous
        [k, q, eps_d * k],                            # displacement continuous
        [k, q - beta**2 * q * (q**2 - k**2), 0]]))    # no flow into the wall


for k in (0.01, 0.03):
    w_det = brentq(pressure_determinant, w0, 0.95, args=(k, np.sqrt(3)))
    assert abs(w_det - pressure_frequency(k, np.sqrt(3))) < 1e-8

# Worked example
n_e, T_e, p_mTorr, T_gas = 1e17, 3.0, 10.0, 300.0     # m^-3, eV, mTorr, K
a, b, L = 1e-3, 3e-3, 5e-3                           # m
sigma_m = 1e-19                                     # m^2, rough for N2
wp = np.sqrt(n_e * sc.e**2 / (sc.epsilon_0 * sc.m_e))
fp = wp / (2 * np.pi) / 1e9
f0 = fp * w0
debye = np.sqrt(sc.epsilon_0 * T_e / (n_e * sc.e))
s = 4 * debye
k = np.pi / L
n_gas = p_mTorr * 1e-3 * sc.torr / (sc.k * T_gas)
nu = n_gas * sigma_m * np.sqrt(8 * sc.e * T_e / (np.pi * sc.m_e))
ion_ratio = sc.m_e / (28 * sc.atomic_mass)


def inferred_density(f_GHz):
    w = 2 * np.pi * f_GHz * 1e9
    return sc.epsilon_0 * sc.m_e * (1 + eps_d) * w**2 / sc.e**2 * 1e-6


assert abs(inferred_density(f0) / (n_e * 1e-6) - 1) < 1e-10


def percent(w):
    return 100 * (w / w0 - 1)


print("TESTS (omega_p = c = 1, eps_d = %.1f)" % eps_d)
print("limit omega_0/omega_p = %.4f" % w0)
for kk, wg, wr in maxwell_rows:
    print("k = %.0f: Maxwell grid %.4f, dispersion root %.4f" % (kk, wg, wr))
print("energy form, plane interface: %.4f" % w_fe_plane)
print("driven, nu = %.2f: heat peak %.4f, full width %.4f" % (nu_test, peak, width))
print("EXAMPLE INPUTS")
print("electron density = %.1e cm^-3" % (n_e * 1e-6))
print("electron temperature = %.1f eV" % T_e)
print("N2 pressure = %.0f mTorr, gas temperature = %.0f K" % (p_mTorr, T_gas))
print("rough N2 cross section = %.0e cm^2" % (sigma_m * 1e4))
print("a = %.1f mm, b = %.1f mm, L = %.1f mm" % (a * 1e3, b * 1e3, L * 1e3))
print("EXAMPLE RESULTS")
print("omega_p = %.3e rad/s" % wp)
print("plasma frequency f_p = %.3f GHz" % fp)
print("ideal surface resonance f_0 = %.3f GHz" % f0)
print("density per f^2 = %.3e cm^-3/GHz^2" % inferred_density(1.0))
print("k = %.3f mm^-1, k b = %.3f" % (k * 1e-3, k * b))
print("omega_p/(k c) = %.4f" % (wp / (k * sc.c)))
print("Debye length = %.4f mm, k*Debye = %.4f" % (debye * 1e3, k * debye))
print("sheath s = %.3f mm, k s = %.4f" % (s * 1e3, k * s))
print("tube factor G = %.4f" % tube_factor(k, a, b))
print("SHIFT OF FREQUENCY FROM f_0, EACH EFFECT ALONE")
print("retardation: %.2f %%" % percent(retarded_frequency(k * sc.c / wp)))
print("tube geometry: %.1f %%" % percent(tube_frequency(k, a, b)))
print("sheath, plane: %.1f %%" % percent(sheath_frequency(k, s)))
print("electron pressure, plane: %.1f %%"
      % percent(pressure_frequency(k * debye, np.sqrt(3))))
print("collision rate nu = %.2e s^-1" % nu)
print("collisional width nu/omega_0 = %.4f, nu/(2 pi) = %.2f MHz"
      % (nu / (wp * w0), nu / (2 * np.pi) / 1e6))
print("ion/electron omega_p^2 ratio (N2+) = %.1e" % ion_ratio)
print("TUBE AND SHEATH TOGETHER (electrostatic, cold uniform plasma)")
for length in (20e-3, 5e-3, 1e-3):
    kl = np.pi / length
    bare = fp * tube_frequency(kl, a, b)
    both = fp * tube_sheath_frequency(kl * 1e3 * 1e-3, a, b, s)
    print("L = %4.1f mm: k b = %.2f, k s = %.3f" % (length * 1e3, kl * b, kl * s))
    print("  tube only %.3f GHz, with sheath %.3f GHz" % (bare, both))
    print("  ideal formula would infer %.2e cm^-3" % inferred_density(both))
print("done: every assertion held")
```

Printed output:

```
TESTS (omega_p = c = 1, eps_d = 3.8)
limit omega_0/omega_p = 0.4564
k = 1: Maxwell grid 0.3508, dispersion root 0.3507
k = 2: Maxwell grid 0.4234, dispersion root 0.4233
energy form, plane interface: 0.4565
driven, nu = 0.05: heat peak 0.4564, full width 0.0500
EXAMPLE INPUTS
electron density = 1.0e+11 cm^-3
electron temperature = 3.0 eV
N2 pressure = 10 mTorr, gas temperature = 300 K
rough N2 cross section = 1e-15 cm^2
a = 1.0 mm, b = 3.0 mm, L = 5.0 mm
EXAMPLE RESULTS
omega_p = 1.784e+10 rad/s
plasma frequency f_p = 2.839 GHz
ideal surface resonance f_0 = 1.296 GHz
density per f^2 = 5.954e+10 cm^-3/GHz^2
k = 0.628 mm^-1, k b = 1.885
omega_p/(k c) = 0.0947
Debye length = 0.0407 mm, k*Debye = 0.0256
sheath s = 0.163 mm, k s = 0.1023
tube factor G = 0.7040
SHIFT OF FREQUENCY FROM f_0, EACH EFFECT ALONE
retardation: -0.28 %
tube geometry: 14.3 %
sheath, plane: 12.2 %
electron pressure, plane: 9.3 %
collision rate nu = 3.73e+07 s^-1
collisional width nu/omega_0 = 0.0046, nu/(2 pi) = 5.94 MHz
ion/electron omega_p^2 ratio (N2+) = 2.0e-05
TUBE AND SHEATH TOGETHER (electrostatic, cold uniform plasma)
L = 20.0 mm: k b = 0.47, k s = 0.026
  tube only 1.242 GHz, with sheath 1.348 GHz
  ideal formula would infer 1.08e+11 cm^-3
L =  5.0 mm: k b = 1.88, k s = 0.102
  tube only 1.481 GHz, with sheath 1.643 GHz
  ideal formula would infer 1.61e+11 cm^-3
L =  1.0 mm: k b = 9.42, k s = 0.512
  tube only 1.351 GHz, with sheath 1.835 GHz
  ideal formula would infer 2.00e+11 cm^-3
done: every assertion held
```
